\section*{Heating rate as a channel selector, and what a flat laser pulse does to it}

An adsorbed molecule that can either react on the surface or desorb intact faces two rates with different temperature dependence. If desorption has the higher activation energy and the higher prefactor, fast heating favours it. A simple threshold for this switch assumes a constant heating rate. A flat laser pulse produces a heating rate that falls as the surface warms. This tutorial follows that assumption through the derivation, finds the first correction when it is dropped, and evaluates it for a model of CO on a Cu(100) surface under a pulse of 10~ns.

\subsection*{1. The two ingredients}

\textbf{Temperature.} Let the metal fill a half-space with constant thermal conductivity $\kappa$ and volumetric heat capacity $\rho c$. It starts at $T_0$, and from $t=0$ its surface absorbs a constant power per area $I_{\mathrm{abs}}$. A unit of energy per area deposited at the surface raises the surface temperature by $1/\sqrt{\pi\kappa\rho c\,s}$ a time $s$ later. Summing these contributions over the pulse gives
\begin{equation}
T-T_0=\int_0^t\frac{I_{\mathrm{abs}}\,ds}{\sqrt{\pi\kappa\rho c\,s}}
=2I_{\mathrm{abs}}\sqrt{\frac{t}{\pi\kappa\rho c}} .
\label{eq:heat}
\end{equation}

\textbf{Kinetics.} Let both channels be first order in coverage, with coverage-independent parameters and no readsorption. The layer has the temperature of the metal surface. The rate constants are
\begin{equation}
k_i=\nu_i\,e^{-E_i/k_BT},\qquad i=r,d,\qquad E_d>E_r,\quad \nu_d>\nu_r ,
\end{equation}
where $r$ denotes reaction and $d$ intact desorption. Setting $k_r=k_d$ gives the crossing temperature
\begin{equation}
T^*=\frac{E_d-E_r}{k_B\ln(\nu_d/\nu_r)} .
\label{eq:tstar}
\end{equation}
Reaction is faster below $T^*$ and desorption is faster above it. The common rate constant at the crossing is $k^*=\nu_d e^{-E_d/k_BT^*}$.

\subsection*{2. Where the constant heating rate enters}

Write $\beta=dT/dt$. The fraction of the layer that reacts is
\begin{equation}
Y_r=\int_{T_0}^{\infty}\frac{k_r}{\beta}\,
\exp\left[-\int_{T_0}^{T}\frac{k_r+k_d}{\beta}\,dT'\right]dT .
\label{eq:yield}
\end{equation}
The upper limit presumes that the layer is gone before heating stops. The remainder, $1-Y_r$, desorbs intact. Intact desorption dominates when $Y_r<1/2$, so the threshold is the heating rate at which $Y_r=1/2$.

The assumption enters here: for a linear ramp, $1/\beta$ is a constant that can be taken out of both integrals. For the flat pulse, differentiating (\ref{eq:heat}) gives instead
\begin{equation}
\beta(T)=\frac{2I_{\mathrm{abs}}^2}{\pi\kappa\rho c\,(T-T_0)}
=\beta^*\,\frac{T^*-T_0}{T-T_0},
\qquad \beta^*=\beta(T^*) .
\label{eq:beta}
\end{equation}
Compared with a linear ramp of rate $\beta^*$, the pulse passes more quickly through the temperatures below $T^*$ and more slowly through those above it. A threshold for the pulse must therefore state the temperature at which the heating rate is read. Here that temperature is $T^*$.

\subsection*{3. One form for both heating programmes}

Replace temperature by the dimensionless variable
\begin{equation}
u=\frac{E_r}{k_B}\left(\frac1{T^*}-\frac1T\right),\qquad p=\frac{E_d}{E_r}>1 .
\end{equation}
Then $k_r=k^*e^{u}$ and $k_d=k^*e^{pu}$, while $dT=(k_BT^2/E_r)\,du$. The heating programme now appears through the ratio $T^2/\beta(T)$. To first order about the crossing,
\begin{equation}
\frac{T^2/\beta(T)}{T^{*2}/\beta^*}=1+\varepsilon u,\qquad
\varepsilon=\frac{k_BT^{*2}}{E_r}\left[\frac{2}{T^*}-\frac{1}{\beta}\frac{d\beta}{dT}\right]_{T^*} .
\label{eq:eps}
\end{equation}
For the two programmes this gives
\begin{equation}
\varepsilon_{\mathrm{ramp}}=\frac{2k_BT^*}{E_r},\qquad
\varepsilon_{\mathrm{pulse}}=\frac{2k_BT^*}{E_r}+\eta,\qquad
\eta=\frac{k_BT^{*2}}{E_r\,(T^*-T_0)} .
\label{eq:eta}
\end{equation}
The term $2k_BT^*/E_r$ is common to both programmes. The parameter $\eta$ is the part that belongs to the falling heating rate.

Define
\begin{equation}
h=\frac{k^*k_BT^{*2}}{E_r\beta^*}
\end{equation}
and let $H_r$ and $H_d$ be the time integrals of $k_r$ and $k_d$. Let $T_0$ be low enough that the lower limit may be moved to $u=-\infty$. Integration of (\ref{eq:eps}) with the two exponentials gives
\begin{equation}
H_r=h\,e^{u}\left[1+\varepsilon(u-1)\right],\qquad
H_d=\frac hp\,e^{pu}\left[1+\varepsilon\left(u-\frac1p\right)\right].
\label{eq:haz}
\end{equation}

\subsection*{4. The threshold at zeroth order}

Set $\varepsilon=0$ and use $x=H_r$ as the integration variable. The reacted fraction becomes
\begin{equation}
Y_r=\int_0^\infty \exp\left(-x-\frac{h^{1-p}x^p}{p}\right)dx .
\label{eq:zero}
\end{equation}
Because $p>1$, this integral rises steadily from 0 to 1 as $h$ goes from 0 to infinity. There is thus one value $h_0(p)$ at which $Y_r=1/2$. Since $h$ is inversely proportional to the heating rate, desorption dominates above
\begin{equation}
\beta_0=\frac{p}{h_0}\,\beta_s,\qquad
\beta_s=\nu_d\,\frac{k_BT^{*2}}{E_d}\,e^{-E_d/k_BT^*} .
\label{eq:scale}
\end{equation}
The quantity $\beta_s$ sets the scale of the threshold, and $p/h_0$ is the factor that turns this scale into the condition of equal yields.

\subsection*{5. The first correction}

Now keep $\varepsilon$ to first order. Taking logarithms of (\ref{eq:haz}) and eliminating the leading dependence on $u$ gives
\begin{equation}
\ln H_d-p\ln H_r=(1-p)\ln h-\ln p
+\varepsilon(p-1)\left(1+\frac1p-u\right).
\label{eq:logs}
\end{equation}
With $x=H_r$ as the variable, the reacted fraction is the integral of $\exp[-x-H_d(x)]$ over $x$. To hold it at $1/2$, the first-order change of $H_d$ at fixed $x$ must integrate to zero:
\begin{equation}
\int_0^\infty H_d\,e^{-x-H_d}
\left[-\delta\ln h+\varepsilon\left(1+\frac1p-u\right)\right]dx=0 .
\end{equation}
Here a common factor $p-1$ has been removed. In the weight and in the bracket, $u$ takes its zeroth-order value $\ln(x/h_0)$. Returning to $u$ as the variable, the mean that appears is
\begin{equation}
\langle u\rangle=\frac{\int u\,W\,du}{\int W\,du},\qquad
W=\exp\left[(p+1)u-h_0e^{u}-\frac{h_0}{p}e^{pu}\right],
\label{eq:mean}
\end{equation}
with both integrals taken over all $u$. Hence $\delta\ln h=\varepsilon m$, and the threshold heating rate at $T^*$ shifts by
\begin{equation}
\delta\ln\beta^*=-\varepsilon m,\qquad m=1+\frac1p-\langle u\rangle .
\label{eq:shift}
\end{equation}

Apply (\ref{eq:shift}) to each programme and take the ratio. The common part of $\varepsilon$ cancels to first order, which leaves
\begin{equation}
\frac{\beta^*_{\mathrm{pulse}}}{\beta_{\mathrm{ramp}}}
=1-\eta m
=1-m\,\frac{k_BT^{*2}}{E_r\,(T^*-T_0)} .
\label{eq:final}
\end{equation}
This is the correction for dropping the constant heating rate. It compares the width of the Arrhenius rise in temperature, $k_BT^{*2}/E_r$, with the temperature rise $T^*-T_0$, over which the pulse's heating rate changes appreciably. The number $m$ depends on the ratio of the activation energies alone.

\subsection*{6. Size in the model of CO on Cu(100)}

The surface starts at 100~K. The competing reaction of CO is a postulate of the model, and all kinetic and thermal parameters below are assumed:

\begin{center}
\begin{tabular}{ll}
\hline
Assumed parameter & Value \\
\hline
$E_d$ & 0.6~eV \\
$E_r$ & 0.4~eV \\
$\nu_d$ & 4 × 10¹⁵~s$^{-1}$ \\
$\nu_r$ & 2 × 10¹³~s$^{-1}$ \\
$\kappa$ & 400~W/(m\,K) \\
$\rho c$ & 3.5 × 10⁶~J/(m$^3$\,K) \\
\hline
\end{tabular}
\end{center}

Equation (\ref{eq:tstar}) gives $T^*=$ 438~K, where both rate constants equal 5.00 × 10⁸~s$^{-1}$. The energy ratio is $p=$ 1.5. Solving (\ref{eq:zero}) for equal yields gives $h_0=$ 0.337, so the factor $p/h_0$ in (\ref{eq:scale}) is 4.45.

For the correction, the mean (\ref{eq:mean}) is 0.800, which gives $m=$ 0.867. The programme parameter is $\eta=$ 0.122. Equation (\ref{eq:final}) then says that the pulse needs a heating rate at $T^*$ that is lower than the linear-ramp threshold by 10.6~percent.

The sign has a direct reading. In this model the faster passage below $T^*$, where reaction is the faster channel, outweighs the slower passage above it. The pulse therefore reaches equal yields with a smaller heating rate at the crossing.

The expansion can be checked by solving $Y_r=1/2$ from (\ref{eq:yield}) numerically, with the full Arrhenius factors and the full $\beta(T)$. For the linear ramp the threshold is 5.36 × 10¹⁰~K/s. For the pulse it is 4.93 × 10¹⁰~K/s at $T^*$, which is lower by 7.94~percent. The difference between this percentage and the first-order one is the contribution of the higher orders in the expansion.

\subsection*{7. What it means for the laser setting}

Equation (\ref{eq:beta}), read at $T^*$, converts a threshold heating rate into an absorbed intensity:
\begin{equation}
I_{\mathrm{abs}}=\sqrt{\frac{\pi\kappa\rho c\,(T^*-T_0)\,\beta^*}{2}} .
\label{eq:intensity}
\end{equation}
The intensity varies as the square root of the heating rate, so its relative correction is $-\eta m/2$ to first order. Inserting the linear-ramp threshold gives 2.00 × 10⁷~W/cm$^2$. Inserting the threshold corrected by (\ref{eq:final}) gives 1.89 × 10⁷~W/cm$^2$.

At the corrected intensity the surface reaches $T^*$ after 3.53~ns, which is within the pulse. By (\ref{eq:heat}) it stands at 669~K when the pulse ends. The fraction of the layer still adsorbed at that moment is below $10^{-6}$, so the premise that the layer is gone before heating stops holds in this model.

The same steps apply to another layer that meets the premises of Section~1, if $T_0$ is far enough below $T^*$ that the lower limit may be moved to $u=-\infty$, and if $\varepsilon$ is small enough to be kept to first order:
\begin{enumerate}
\item Find $T^*$ from (\ref{eq:tstar}) and the linear-ramp threshold from $Y_r=1/2$.
\item Find $h_0$ and $m$ for the energy ratio $p$.
\item Compute $\eta$ from (\ref{eq:eta}) and multiply the threshold by $1-\eta m$.
\item Convert the result to an absorbed intensity with (\ref{eq:intensity}), and check that the layer is gone before the pulse ends.
\end{enumerate}

A higher starting temperature reduces $T^*-T_0$ and so enlarges $\eta$. With the kinetic parameters unchanged, $T^*$ and $m$ stay the same. In the model, starting at 200~K instead of 100~K raises $\eta$ from 0.122 to 0.174. The first-order correction grows in the same proportion.